\section*{Electron density induced by one volt across a high-k gate stack}

\section{Problem}

A gate stack consists of \(0.5\,\mathrm{nm}\) of SiO\(_2\), relative permittivity \(k_{\rm ox}=3.9\), next to the silicon channel, and a layer of HfO\(_2\), relative permittivity about \(k_{\rm h}=20\), next to a metal gate. The HfO\(_2\) thickness is chosen so that the whole stack has an equivalent oxide thickness (EOT) of \(0.9\,\mathrm{nm}\). The EOT is the thickness of a single SiO\(_2\) layer with the same capacitance per area.

The channel is an undoped silicon film, \(6\,\mathrm{nm}\) thick, with a (100) surface at \(300\,\mathrm{K}\). No field leaves the film through its back face. The gate is positive, and the potential drop between the two faces of the stack is \(V=1\,\mathrm{V}\).

\begin{enumerate}
\item What electron sheet density \(n\) is induced in the channel, counted from the state of zero field in the stack?
\item How large are the fields in the two layers?
\item How do charge inside the stack and acceptors in the film change \(n\)?
\item What is the density if \(1\,\mathrm{V}\) is instead the gate overdrive, the gate voltage above threshold?
\item Does tunnelling through the stack empty the channel?
\end{enumerate}

The layers are flat, uniform and linear, and the gate is an ideal metal. Unless question 3 says otherwise, the stack contains no charge.

\section{First estimate by scaling}

Replace the stack by one SiO\(_2\) layer of thickness \(d\). The electrostatics is linear, so \(n\) is proportional to \(V\). The remaining quantities are the permittivity \(\varepsilon_0k\), the elementary charge \(q\) and \(d\), and their combination with the dimension of an inverse area is
\begin{equation}
n\sim\frac{\varepsilon_0 kV}{qd}.
\end{equation}
Scaling leaves a numerical factor open; take it to be one. The constants give \(q/\varepsilon_0\approx18\,\mathrm{V\,nm}\). With the round values \(k\approx4\) and \(d\approx1\,\mathrm{nm}\),
\begin{equation}
n\sim\frac{4\times1\,\mathrm{V}}{18\,\mathrm{V\,nm}\times1\,\mathrm{nm}}
\approx0.22\,\mathrm{nm^{-2}}
=2.2\times10^{13}\,\mathrm{cm^{-2}}.
\end{equation}

\section{Exact solution of the stack electrostatics}

\subsection{Density}

Let \(x\) run from the channel face of the stack, \(x=0\), towards the gate. The potential \(\phi\) rises along \(x\), so the electric field points towards the channel. Let \(F_i=d\phi/dx>0\) be its magnitude in layer \(i\), and \(D=\varepsilon_0k_iF_i\) the magnitude of the displacement. Without charge in the layers or at their interface, Gauss's law makes \(D\) the same throughout the stack. The potential drops add:
\begin{equation}
V=\sum_iF_it_i=\frac{D}{\varepsilon_0}\sum_i\frac{t_i}{k_i}.
\label{drop}
\end{equation}
A single SiO\(_2\) layer of thickness \(t_{\rm eq}\) would have \(V=Dt_{\rm eq}/(\varepsilon_0k_{\rm ox})\). Equal capacitance means equal \(D\) at equal \(V\), hence
\begin{equation}
t_{\rm eq}=k_{\rm ox}\sum_i\frac{t_i}{k_i},
\qquad
C=\frac{D}{V}=\frac{\varepsilon_0k_{\rm ox}}{t_{\rm eq}}.
\label{eot}
\end{equation}
The sum does not depend on the order of the layers.

Now enclose the electron layer in a flat box, with one face in the dielectric and the other behind the electrons, where the field vanishes. The outward normal in the dielectric is \(+x\), while the displacement points along \(-x\). The outward flux per area is therefore \(-D\), and it equals the enclosed charge per area, \(-qn\):
\begin{equation}
-D=-qn
\quad\Longrightarrow\quad
n=\frac{CV}{q}=\frac{\varepsilon_0k_{\rm ox}V}{q\,t_{\rm eq}}.
\label{density}
\end{equation}
The open factor in the scaling estimate is thus one.

For this stack, equation \eqref{eot} fixes the HfO\(_2\) thickness:
\begin{equation}
t_{\rm h}=(0.9-0.5)\,\mathrm{nm}\times\frac{20}{3.9}=2.05\,\mathrm{nm}.
\end{equation}
The capacitance and density are
\begin{align}
C&=\frac{8.854\times10^{-12}\,\mathrm{F/m}\times3.9}{0.9\times10^{-9}\,\mathrm{m}}
=3.84\,\mathrm{\mu F/cm^2},\\
n&=\frac{3.837\times10^{-6}\,\mathrm{C/cm^2}}{1.602\times10^{-19}\,\mathrm{C}}
=2.39\times10^{13}\,\mathrm{cm^{-2}}.
\end{align}
In Hartree atomic units this is \(6.71\times10^{-4}\) electrons per square bohr. A finite-difference solution of Poisson's equation for the two layers, with \(1\,\mathrm{V}\) between the outer faces, gives the same \(2.39\times10^{13}\,\mathrm{cm^{-2}}\).

If the full physical thickness of \(2.55\,\mathrm{nm}\) were SiO\(_2\), the density at the same drop would be smaller by the factor \(0.9/2.55=0.35\), about \(0.84\times10^{13}\,\mathrm{cm^{-2}}\). In the opposite limit, \(k_{\rm h}\to\infty\) at fixed thicknesses, the HfO\(_2\) term in equation \eqref{eot} vanishes and the EOT falls to the \(0.5\,\mathrm{nm}\) of the interlayer, but no further.

\subsection{Fields}

From \(D=\varepsilon_0k_iF_i=\varepsilon_0k_{\rm ox}V/t_{\rm eq}\),
\begin{equation}
F_i=\frac{k_{\rm ox}}{k_i}\frac{V}{t_{\rm eq}}.
\end{equation}
The field is \(11.1\,\mathrm{MV/cm}\) in SiO\(_2\) and \(2.2\,\mathrm{MV/cm}\) in HfO\(_2\). The drops are \(0.556\,\mathrm{V}\) and \(0.444\,\mathrm{V}\), which add to \(1\,\mathrm{V}\). The thin interlayer thus takes more than half of the voltage. Its field is 1.1 times a rough SiO\(_2\) breakdown field of \(10\,\mathrm{MV/cm}\). The breakdown field of a real film depends on its thickness, its quality and the duration of the stress, so this comparison does not predict a lifetime. It does show that the stated drop leaves no margin against that rough value.

\subsection{Charge in the stack and in the film}

Put a positive sheet charge \(qN_{\rm f}\) at the SiO\(_2\)/HfO\(_2\) interface and hold \(V\) fixed. Let \(D_1\) and \(D_2\) be the displacement magnitudes in SiO\(_2\) and HfO\(_2\). The \(x\) components are \(-D_1\) and \(-D_2\), so Gauss's law at the interface reads
\begin{equation}
(-D_2)-(-D_1)=qN_{\rm f}
\quad\Longrightarrow\quad D_2=D_1-qN_{\rm f}.
\end{equation}
Let \(t_1\) be the SiO\(_2\) thickness. Adding the drops and multiplying by \(\varepsilon_0k_{\rm ox}\) gives
\begin{align}
\varepsilon_0k_{\rm ox}V
&=D_1t_1+(D_1-qN_{\rm f})\frac{k_{\rm ox}t_{\rm h}}{k_{\rm h}}\nonumber\\
&=D_1t_{\rm eq}-qN_{\rm f}t_{\rm eq,h},
\qquad t_{\rm eq,h}=\frac{k_{\rm ox}t_{\rm h}}{k_{\rm h}}.
\end{align}
Since \(D_1=qn\), division by \(q\,t_{\rm eq}\) yields
\begin{equation}
n=\frac{CV}{q}+N_{\rm f}\frac{t_{\rm eq,h}}{t_{\rm eq}}.
\end{equation}
For \(N_{\rm f}=10^{12}\,\mathrm{cm^{-2}}\) the added density is \(10^{12}\times0.4/0.9=4.4\times10^{11}\,\mathrm{cm^{-2}}\), or \(1.9\,\%\) of the original density.

Acceptors of density \(N_A\) in a fully depleted film of thickness \(W\) contribute the negative charge \(-qN_AW\). Gauss's law then fixes the sum, \(n+N_AW=CV/q\). Even for \(N_A=10^{18}\,\mathrm{cm^{-3}}\) and \(W=6\,\mathrm{nm}\), the acceptors replace \(6\times10^{11}\,\mathrm{cm^{-2}}\) electrons, a loss of \(2.5\,\%\).

\subsection{One volt of gate overdrive}

The gate voltage measures the difference between the Fermi levels of channel and gate. Let \(\zeta\) be the channel Fermi level above the conduction-band edge at the gated silicon surface. That band edge has energy \(-q\phi(0)\) plus a constant, and the gate Fermi level is \(-q\phi_{\rm gate}\) plus another constant. Subtracting them,
\begin{equation}
qV_G=\zeta-q\phi(0)+q\phi_{\rm gate}+\text{const}
=qV+\zeta+\text{const}.
\end{equation}
The constant cancels when \(V_G\) is counted from threshold, defined here by \(n_{\rm th}=10^{11}\,\mathrm{cm^{-2}}\). With \(V=qn/C\), the overdrive is
\begin{equation}
V_{\rm ov}(n)=\frac{q(n-n_{\rm th})}{C}
+\frac{\zeta(n)-\zeta(n_{\rm th})}{q}.
\label{overdrive}
\end{equation}

The second term has three physical sources: the electrons fill states up to a Fermi level, confinement gives them kinetic energy even in the lowest subband, and they lie at some distance from the surface. For the last of these, let \(z\) be the depth in the film and \(\rho(z)\) the electron density per volume. The field at depth \(z\) is set by the electrons behind it. Integrating over the film and exchanging the order of integration gives the potential drop
\begin{align}
\Delta\phi&=\frac{q}{\varepsilon_{\rm Si}}
\int_0^W\!dz\int_z^W\!\rho(z')\,dz'\nonumber\\
&=\frac{q}{\varepsilon_{\rm Si}}\int_0^W\!z'\rho(z')\,dz'
=\frac{qn\,z_{\rm av}}{\varepsilon_{\rm Si}},
\end{align}
because each \(z'\) is counted for all \(z<z'\). Here \(z_{\rm av}\) is the mean electron depth and \(\varepsilon_{\rm Si}=11.7\,\varepsilon_0\). This is the drop across the whole film. Only part of it enters \(\zeta\), because the electrons sit near the front face, where the band edge has not yet risen by the full amount.

A self-consistent Schrödinger--Poisson calculation supplies \(\zeta\) and \(z_{\rm av}\). It includes both groups of silicon valleys with their anisotropic masses, and Fermi statistics. It treats the film faces as hard walls and leaves out exchange, correlation and nonparabolic bands. At the density of equation \eqref{density} it gives \(z_{\rm av}=1.37\,\mathrm{nm}\) and \(\Delta\phi=0.51\,\mathrm{V}\). For the lowest subband, \(\zeta\) divides into \(0.09\,\mathrm{eV}\) of confinement kinetic energy, \(0.28\,\mathrm{eV}\) of mean electrostatic energy due to the depth, and about \(0.10\,\mathrm{eV}\) of filling above the subband edge. The Fermi level lies \(4.1\,k_BT\) above the lowest subband, so the electrons in that subband are degenerate. The two Fermi levels in equation \eqref{overdrive} are \(\zeta(n)=0.473\,\mathrm{eV}\) and \(\zeta(n_{\rm th})=-0.100\,\mathrm{eV}\), hence
\begin{equation}
V_{\rm ov}=0.996\,\mathrm{V}+0.573\,\mathrm{V}=1.57\,\mathrm{V}.
\end{equation}
This is the overdrive needed to put \(1\,\mathrm{V}\) across the stack. Solving equation \eqref{overdrive} for \(V_{\rm ov}=1\,\mathrm{V}\) gives
\begin{equation}
n\approx1.4\times10^{13}\,\mathrm{cm^{-2}},
\end{equation}
which is 0.59 of the density at a \(1\,\mathrm{V}\) drop across the stack. Two of the neglected effects raise this density by a few per cent each. A local-density estimate of exchange adds about \(4\,\%\). Replacing the hard wall at the SiO\(_2\) face by a barrier of \(3.1\,\mathrm{eV}\), with a mass of 0.5 electron masses in the oxide, lets the electrons penetrate slightly and adds about \(3.5\,\%\). Together they bring the density to about \(1.5\times10^{13}\,\mathrm{cm^{-2}}\), so the second digit of the value above depends on the model.

Heating to \(373\,\mathrm{K}\) at the fixed density of equation \eqref{density} moves \(\zeta\) by \(-5\,\mathrm{meV}\), small beside the \(0.57\,\mathrm{eV}\) above. The accompanying change of threshold is not included in this figure.

\subsection{Tunnelling}

An electron in the lowest subband, at \(E_0=0.368\,\mathrm{eV}\) above the surface band edge, meets a barrier \(U(x)\). Rough values are \(3.1\,\mathrm{eV}\) for SiO\(_2\) and \(1.5\,\mathrm{eV}\) for HfO\(_2\), both lowered along \(x\) by the potential, with tunnelling masses \(m\) of 0.5 and 0.2 electron masses. The WKB transmission is
\begin{equation}
T=\exp\!\left[-2\int\frac{\sqrt{2m(x)\,[U(x)-E_0]}}{\hbar}\,dx\right]
\approx1.4\times10^{-5}.
\end{equation}
A transfer-matrix calculation for the same barrier gives \(2.1\times10^{-5}\), the same order of magnitude. The electron strikes the barrier once per classical bounce time of \(17.6\,\mathrm{fs}\), so its escape time is \(17.6\,\mathrm{fs}/T\approx1.2\,\mathrm{ns}\). If all electrons escaped at this rate, the leakage \(qn/(1.2\,\mathrm{ns})\) would be about \(3\times10^3\,\mathrm{A/cm^2}\); electrons in the fourfold valleys escape faster, and the same estimate summed over all subbands gives about \(4\times10^3\,\mathrm{A/cm^2}\). These values belong to the full \(1\,\mathrm{V}\) drop across the stack. At the density found for \(1\,\mathrm{V}\) of overdrive the same estimate gives an escape time of about \(40\,\mathrm{ns}\) and about \(60\,\mathrm{A/cm^2}\). These figures depend exponentially on the rough barriers and masses. An HfO\(_2\) barrier of \(1.2\,\mathrm{eV}\) with a mass of 0.15 shortens the escape time to about \(0.03\,\mathrm{ns}\); a barrier of \(2.0\,\mathrm{eV}\) with a mass of 0.2 lengthens it to about \(30\,\mathrm{ns}\).

A source refills a \(20\,\mathrm{nm}\) channel at a rough carrier velocity of \(10^5\,\mathrm{m/s}\) in \(0.2\,\mathrm{ps}\). This is about \(2\times10^{-4}\) of the escape time, so in this estimate a connected channel of this length keeps its density. The refill time grows with channel length, so the conclusion does not carry over unchecked to much longer channels. With the first set of barrier values, a channel cut off from its contacts would begin to lose electrons on the nanosecond scale; the loss would then slow down, because the field in the stack falls as electrons leave and the transmission falls with it.

\section{Comparison}

The scaling estimate, \(2.2\times10^{13}\,\mathrm{cm^{-2}}\), lies \(7\,\%\) below the exact electrostatic value of \(2.4\times10^{13}\,\mathrm{cm^{-2}}\). The difference comes from the rounded inputs. Replacing \(1\,\mathrm{nm}\) by \(0.9\,\mathrm{nm}\) raises the estimate by \(11\,\%\), and replacing 4 by 3.9 lowers it by \(2.5\,\%\); the rounding of \(q/\varepsilon_0\) changes it by less than \(1\,\%\).

If the same volt is read as gate overdrive, the estimate is about 1.6 times the value found for this film. Scaling with the EOT alone contains no term for the channel, whose share of the voltage is comparable with that of the stack.

The layer thicknesses are roughly those of stacks in modern logic transistors, and the film resembles that of a fully depleted silicon-on-insulator device. The \(1\,\mathrm{V}\) drop is not typical: such transistors run at supply voltages of roughly \(1\,\mathrm{V}\) or less, part of which is spent in reaching threshold. The assumption they break is therefore that the full volt falls across the dielectric. For this film, the change from \(1\,\mathrm{V}\) across the stack to \(1\,\mathrm{V}\) of overdrive lowers the density by about \(40\,\%\), far more than the interface charge or the doping considered above, and a smaller overdrive lowers it further. The numerical output below lists the main inputs and intermediate values.

\section*{Values computed for the example and the checks}
\begin{verbatim}
EOT: 0.900 nm
Drop across stack: 1.000 V
SiO2 thickness: 0.500 nm
SiO2 relative permittivity: 3.9
HfO2 relative permittivity (rough): 20.0
HfO2 thickness: 2.051 nm
Physical stack thickness: 2.551 nm
Capacitance per area: 3.837 uF/cm2
Sheet charge: 3.837 uC/cm2
Electron density, formula: 2.3948e+13 cm^-2
Electron density, Poisson solution: 2.3948e+13 cm^-2
Electron density, atomic units: 6.7060e-04 bohr^-2
SiO2 field: 11.11 MV/cm
HfO2 field: 2.17 MV/cm
SiO2 drop: 0.556 V
HfO2 drop: 0.444 V
Breakdown field SiO2 (rough input): 10 MV/cm
SiO2 field / breakdown field: 1.11
Interface charge (input): 1.0e+12 cm^-2
Electrons added by it: 4.44e+11 cm^-2
Relative change: 1.9 %
Film thickness: 6.0 nm
Acceptors in doped film (input): 1.0e+18 cm^-3
Electrons replaced by acceptors: 6.00e+11 cm^-2
Relative loss: 2.5 %
Temperature: 300 K
Thermal energy kT: 0.0259 eV
Mean electron depth: 1.372 nm
Depth as SiO2 equivalent: 0.457 nm
Potential drop in film: 0.508 V
Lowest subband above surface band edge: 0.368 eV
Lowest subband, other ladder: 0.499 eV
Share of electrons in twofold valleys: 0.763
Fermi level above surface band edge: 0.473 eV
(Fermi level - lowest subband)/kT: 4.06
Threshold density (convention): 1.0e+11 cm^-2
Fermi level at threshold: -0.100 eV
Channel part of gate voltage: 0.573 V
Overdrive needed for 1 V across stack: 1.569 V
Density at 1 V overdrive: 1.408e+13 cm^-2
Ratio to density at 1 V across stack: 0.588
Hot temperature: 373 K
Fermi-level shift on heating, fixed n: -4.7 meV
Barrier SiO2 (rough input): 3.1 eV
Barrier HfO2 (rough input): 1.5 eV
Tunnelling mass SiO2 (rough input): 0.5 m_e
Tunnelling mass HfO2 (rough input): 0.2 m_e
WKB transmission: 1.4e-05
Transfer-matrix transmission: 2.1e-05
Bounce time in well: 17.6 fs
Escape time: 1.2e-09 s
Leakage current density, order only: 3e+03 A/cm2
Channel length (input): 20 nm
Carrier velocity (rough input): 1e+05 m/s
Channel transit time: 2.0e-13 s
Transit time / escape time: 1.6e-04
\end{verbatim}
